# Small-Polaron Hopping from Repeated Landau--Zener Passes: test program

```python
# Small-polaron hopping between two sites: repeated Landau-Zener passes.
# Result under test: transmission T = 2P/(1+P), P = 1-exp(-c), and lower
# adiabatic barrier (E_p-t)^2/(2 E_p) = E_p/2 - t + t^2/(2 E_p).
# E_p: polaron energy; t: electronic hopping; hw: phonon quantum;
# P: chance that one pass changes the diabatic state;
# c = 2 pi t^2/(hbar * rate of change of the diabatic energy gap).
# Thermal rate: k = (w_well/2pi) * kappa * exp(-barrier/kT), where kappa is
# the flux average of T. It is an interpolation, checked by scattering.
import numpy as np
from scipy import constants
from scipy.integrate import quad, solve_ivp, trapezoid
from scipy.linalg import solve_banded
from scipy.optimize import minimize, minimize_scalar
from scipy.special import eval_laguerre


def single_pass(c):
    return -np.expm1(-c)


def transmission(P):
    return 2 * P / (1 + P)


def flux_average(c_thermal):
    """Average of T over exp(-x), x = y^2 = kinetic energy/kT."""
    def integrand(y):
        return 2*y*np.exp(-y*y)*transmission(single_pass(c_thermal/y))
    return quad(integrand, 0, 8, epsabs=0, epsrel=1e-8, limit=300)[0]


# --- One pass: integrate the two-state Schroedinger equation -------------
def sweep_probability(J, t_end=40.0):
    """hbar = 1, gap rate = 1; start and end on the lower adiabat."""
    def ham(s):
        return np.array([[s/2, J], [J, -s/2]])
    start = np.linalg.eigh(ham(-t_end))[1][:, 0].astype(complex)
    sol = solve_ivp(lambda s, y: -1j*(ham(s) @ y), (-t_end, t_end),
                    start, method="DOP853", rtol=1e-8, atol=1e-10)
    end = np.linalg.eigh(ham(t_end))[1][:, 0]
    return abs(end @ sol.y[:, -1])**2


print("One pass: J^2/(hbar*gap rate), P integrated, P formula")
for J in (0.2, 0.35, 0.5):
    p_num = sweep_probability(J)
    p_formula = single_pass(2*np.pi*J*J)
    assert abs(p_num - p_formula) < 2e-3
    print(f"  {J*J:.4f}  {p_num:.4f}  {p_formula:.4f}")


# --- Repeated passes: follow probability through successive passes -------
def walk(P, passes=2000):
    new_well, old_well, upper = P, 0.0, 1 - P
    for number in range(passes):
        leaving = upper*(1 - P)
        if number % 2 == 0:      # first return pass moves to the old well
            old_well += leaving
        else:
            new_well += leaving
        upper -= leaving
    return new_well, old_well


for P in (0.05, 0.5, 0.95):
    arrived, returned = walk(P)
    assert abs(arrived - transmission(P)) < 1e-10
    assert abs(arrived + returned - 1) < 1e-10


# --- Barrier: full two-site surface with both coordinates ----------------
def lower_surface(x, E_p, t):
    g = np.sqrt(2*E_p)           # spring constant 1, so g^2/2 = E_p
    electronic = np.array([[-g*x[0], -t], [-t, -g*x[1]]])
    return 0.5*(x[0]**2 + x[1]**2) + np.linalg.eigvalsh(electronic)[0]


def barrier_formula(E_p, t):
    return (E_p - t)**2/(2*E_p)


print("Surface with E_p = 1: t/E_p, barrier/E_p, (w_well/w)^2")
for t in (0.05, 0.2, 0.4):
    well = minimize(lower_surface, [np.sqrt(2.0), 0.0], args=(1.0, t),
                    method="Nelder-Mead",
                    options={"xatol": 1e-9, "fatol": 1e-13,
                             "maxiter": 2000})
    top = minimize_scalar(lambda m: lower_surface([m, m], 1.0, t),
                          bracket=(0.0, 1.0))
    barrier = top.fun - well.fun
    step = 1e-3*np.array([1.0, -1.0])/np.sqrt(2)

    def curvature(x):
        x = np.asarray(x)
        return (lower_surface(x + step, 1.0, t)
                + lower_surface(x - step, 1.0, t)
                - 2*lower_surface(x, 1.0, t))/1e-6

    stiffness = curvature(well.x)
    assert abs(barrier - barrier_formula(1.0, t)) < 1e-7
    assert abs(stiffness - (1 - t*t)) < 1e-3
    assert curvature([top.x, top.x]) < 0
    print(f"  {t:.2f}  {barrier:.5f}  {stiffness:.4f}")


# --- Quantum scattering through a crossing, hbar = mass = 1 --------------
# Diabats +/- height*tanh(x/width); asymptotic leads are treated exactly.
height, width, kT_model = 100.0, 10.0, 8.0
slope = height/width
grid = np.linspace(-35, 35, 2335)
h = grid[1] - grid[0]
hop = 1/(2*h*h)


def lead(potential, J, E):
    """Self-energy, open-channel vector and its coupling strength."""
    levels, vectors = np.linalg.eigh([[potential, J], [J, -potential]])
    cosine = 1 - (E - levels)/(2*hop)
    open_factor = cosine[0] + 1j*np.sqrt(1 - cosine[0]**2)
    closed_factor = cosine[1] - np.sqrt(cosine[1]**2 - 1)
    factors = np.array([open_factor, closed_factor])
    sigma = (vectors*(-hop*factors)) @ vectors.T
    return sigma, vectors[:, 0], 2*hop*open_factor.imag


def scattering(energies, J):
    V = height*np.tanh(grid/width)
    size = 2*len(grid)
    base = np.zeros((5, size), complex)
    base[2, 0::2] = -2*hop - V
    base[2, 1::2] = -2*hop + V
    base[1, 1::2] = -J
    base[3, 0::2] = -J
    base[0, 2:] = hop
    base[4, :-2] = hop
    result = []
    for E in energies:
        band = base.copy()
        band[2] += E
        left, u_left, g_left = lead(V[0], J, E)
        right, u_right, g_right = lead(V[-1], J, E)
        for first, sigma in ((0, left), (size - 2, right)):
            band[2, first] -= sigma[0, 0]
            band[2, first + 1] -= sigma[1, 1]
            band[1, first + 1] -= sigma[0, 1]
            band[3, first] -= sigma[1, 0]
        source = np.zeros(size, complex)
        source[:2] = u_left
        psi = solve_banded((2, 2), band, source, check_finite=False)
        result.append(g_left*g_right*abs(u_right @ psi[-2:])**2)
    return np.array(result)


energies = np.linspace(-30, 95, 1001)
window = (energies >= 30) & (energies <= 75)
E_win = energies[window]
weight = np.sin(np.pi*(E_win - 30)/45)**2
weight /= weight.sum()
print(f"Scattering model (hbar = mass = 1): slope {slope:.0f}, "
      f"kT {kT_model:.0f}")
print("  t, mean T quantum, mean 2P/(1+P), min T, max T, max formula")
thermal_lines = []
for J in (2.0, 5.0, 8.0):
    T_q = scattering(energies, J)
    assert T_q.min() > -1e-8 and T_q.max() < 1 + 1e-6
    P_win = single_pass(2*np.pi*J*J/(2*slope*np.sqrt(2*E_win)))
    mean_q = weight @ T_q[window]
    mean_f = weight @ transmission(P_win)
    low, high = T_q[window].min(), T_q[window].max()
    high_f = (4*P_win/(1 + P_win)**2).max()
    assert abs(mean_q - mean_f) < 0.03
    assert abs(high - high_f) < 0.04
    if J == 5.0:
        assert low < 0.03
    print(f"  {J:.0f}  {mean_q:.3f}  {mean_f:.3f}  {low:.3f}"
          f"  {high:.3f}  {high_f:.3f}")
    flux_q = trapezoid(T_q*np.exp(-energies/kT_model), energies)/kT_model
    c_th = 2*np.pi*J*J/(2*slope*np.sqrt(2*kT_model))
    kappa = flux_average(c_th)
    flux_interp = kappa*np.exp(J/kT_model)
    # The interpolation is approximate when t, kT and the level width mix.
    assert abs(flux_interp/flux_q - 1) < 0.25
    if J == 8.0:
        assert kappa/flux_q < 0.5   # unlowered barrier fails here
    thermal_lines.append((J, flux_q, flux_interp, kappa))
print("Thermal flux relative to the crossing energy:")
print("  t, quantum, interpolation, same kappa with unlowered barrier")
for J, flux_q, flux_interp, kappa in thermal_lines:
    print(f"  {J:.0f}  {flux_q:.3f}  {flux_interp:.3f}  {kappa:.3f}")

# --- Hopping rates in eV and 1/s -----------------------------------------
hbar_eVs = constants.hbar/constants.e


def pass_exponent(E_p, t, hw, kinetic):
    return np.pi*t*t/(hw*np.sqrt(2*E_p*kinetic))


def adiabatic_rate(E_p, t, hw, kT):
    well_frequency = hw/hbar_eVs*np.sqrt(1 - (t/E_p)**2)
    return well_frequency/(2*np.pi)*np.exp(-barrier_formula(E_p, t)/kT)


def interpolated_rate(E_p, t, hw, kT):
    kappa = flux_average(pass_exponent(E_p, t, hw, kT))
    return kappa*adiabatic_rate(E_p, t, hw, kT)


def nonadiabatic_rate(E_p, t, kT):
    return (t*t/hbar_eVs*np.sqrt(np.pi/(2*E_p*kT))
            * np.exp(-E_p/(2*kT)))


def franck_condon_rate(E_p, t, hw, kT):
    """Golden rule: resonant levels n -> n, smoothed over one quantum."""
    S = 2*E_p/hw
    n = np.arange(800)
    population = -np.expm1(-hw/kT)*np.exp(-n*hw/kT)
    overlap = np.exp(-S/2)*eval_laguerre(n, S)
    return 2*np.pi*t*t/(hbar_eVs*hw)*np.sum(population*overlap**2)


E_p, hw, temperature = 0.50, 0.020, 300.0
kT = constants.k*temperature/constants.e
slow_hw, tiny_t = 0.004, 1e-5
reference = franck_condon_rate(E_p, tiny_t, slow_hw, kT)
ratio_interp = interpolated_rate(E_p, tiny_t, slow_hw, kT)/reference
ratio_closed = nonadiabatic_rate(E_p, tiny_t, kT)/reference
assert abs(ratio_interp - 1) < 0.02
assert abs(ratio_closed - 1) < 0.02
print(f"Small-t check at phonon quantum {slow_hw:.3f} eV, t {tiny_t:.0e} eV:")
print(f"  interpolated/Franck-Condon rate {ratio_interp:.4f}")
print(f"  nonadiabatic/Franck-Condon rate {ratio_closed:.4f}")

print(f"Example: E_p {E_p:.2f} eV, phonon quantum {hw:.3f} eV, "
      f"T {temperature:.0f} K")
print(f"  kT {kT:.5f} eV, crossing height E_p/2 {E_p/2:.3f} eV")
quantum_ratio = (franck_condon_rate(E_p, tiny_t, hw, kT)
                 / nonadiabatic_rate(E_p, tiny_t, kT))
print(f"  quantum-phonon/classical nonadiabatic rate {quantum_ratio:.3f}")
print("  t (eV), c, P and T at kinetic energy kT, kappa")
hoppings = (0.003, 0.01, 0.03, 0.1)
for t in hoppings:
    c = pass_exponent(E_p, t, hw, kT)
    P = single_pass(c)
    print(f"  {t:.3f}  {c:.4f}  {P:.4f}  {transmission(P):.4f}"
          f"  {flux_average(c):.4f}")
print("  t (eV), E_p/2-t (eV), full barrier (eV)")
for t in hoppings:
    print(f"  {t:.3f}  {E_p/2 - t:.4f}  {barrier_formula(E_p, t):.4f}")
print("  t (eV), rates (1/s): interpolated, nonadiabatic, adiabatic")
for t in hoppings:
    print(f"  {t:.3f}  {interpolated_rate(E_p, t, hw, kT):.3e}"
          f"  {nonadiabatic_rate(E_p, t, kT):.3e}"
          f"  {adiabatic_rate(E_p, t, hw, kT):.3e}")
print("tests ok")
```

Printed output:

```
One pass: J^2/(hbar*gap rate), P integrated, P formula
  0.0400  0.2222  0.2222
  0.1225  0.5368  0.5368
  0.2500  0.7921  0.7921
Surface with E_p = 1: t/E_p, barrier/E_p, (w_well/w)^2
  0.05  0.45125  0.9975
  0.20  0.32000  0.9600
  0.40  0.18000  0.8400
Scattering model (hbar = mass = 1): slope 10, kT 8
  t, mean T quantum, mean 2P/(1+P), min T, max T, max formula
  2  0.210  0.208  0.000  0.452  0.453
  5  0.703  0.699  0.000  0.950  0.951
  8  0.915  0.925  0.000  0.999  0.998
Thermal flux relative to the crossing energy:
  t, quantum, interpolation, same kappa with unlowered barrier
  2  0.700  0.657  0.511
  5  1.756  1.744  0.933
  8  2.689  2.702  0.994
Small-t check at phonon quantum 0.004 eV, t 1e-05 eV:
  interpolated/Franck-Condon rate 0.9950
  nonadiabatic/Franck-Condon rate 0.9947
Example: E_p 0.50 eV, phonon quantum 0.020 eV, T 300 K
  kT 0.02585 eV, crossing height E_p/2 0.250 eV
  quantum-phonon/classical nonadiabatic rate 1.141
  t (eV), c, P and T at kinetic energy kT, kappa
  0.003  0.0088  0.0088  0.0174  0.0293
  0.010  0.0977  0.0931  0.1703  0.2393
  0.030  0.8793  0.5849  0.7381  0.7870
  0.100  9.7695  0.9999  1.0000  0.9997
  t (eV), E_p/2-t (eV), full barrier (eV)
  0.003  0.2470  0.2470
  0.010  0.2400  0.2401
  0.030  0.2200  0.2209
  0.100  0.1500  0.1600
  t (eV), rates (1/s): interpolated, nonadiabatic, adiabatic
  0.003  1.003e+07  9.515e+06  3.427e+08
  0.010  1.071e+08  1.057e+08  4.476e+08
  0.030  7.391e+08  9.515e+08  9.392e+08
  0.100  9.718e+09  1.057e+10  9.722e+09
tests ok
```
